# Splitting Samples Between Two Test Fields in Dielectric Lifetime Extrapolation

**Q.** I have 50 test structures of a porous SiCOH dielectric between copper lines. They will be stressed at two fields, and the life at the much lower operating field will be read off a straight line. Surely the split hardly matters: 25 and 25 is fair to both fields.

**A.** Fairness to the test fields is not the aim. The aim is a small error at the operating field, and the two groups do not affect that equally.

Let $x$ be the coordinate in which the mean of $y=\ln t$ is linear, $m(x)=a+bx$, with $t$ the time to breakdown in a fixed unit. In the E-model $x$ is the field $E$ itself. The test coordinates are $x_1\neq x_2$, and the operating coordinate $x_0$ coincides with neither. There are $n_1$ and $n_2$ independent samples, with $n_1+n_2=N$ fixed. Every sample is run to failure, and $y$ has the same variance $\sigma^2$ at both fields.

**Q.** Then fit the line by least squares. Will the larger group not pull the line towards itself?

**A.** Not with two fields. Write $\bar y_i$ for the mean of group $i$. The sum of squares separates as
$$\sum_{i,j}(y_{ij}-a-bx_i)^2=\sum_{i,j}(y_{ij}-\bar y_i)^2+\sum_i n_i(\bar y_i-a-bx_i)^2 ,$$
because the cross term contains $\sum_j(y_{ij}-\bar y_i)=0$. The first part does not depend on the line. The second can be made zero, since a line has two constants and there are two means to meet. The fitted line therefore passes through both means, whatever the group sizes, and its value at $x_0$ is
$$\hat m_0=\bar y_1+(\bar y_2-\bar y_1)\frac{x_0-x_1}{x_2-x_1}=w_1\bar y_1+w_2\bar y_2,$$
$$w_1=\frac{x_2-x_0}{x_2-x_1},\qquad w_2=\frac{x_0-x_1}{x_2-x_1},\qquad w_1+w_2=1 .$$
If the mean really is linear, $\hat m_0$ is unbiased.

Take an operating field of 0.5 MV/cm (1 V across 20 nm) and test fields of 3.5 and 5 MV/cm. Then $w_1=4.5/1.5=3$ and $w_2=-3/1.5=-2$. An error in the lower-field mean is tripled at the operating field; one in the upper-field mean is doubled and reversed in sign.

**Q.** So the lower field deserves more samples. How many more?

**A.** The means are independent, with variances $\sigma^2/n_i$, so the minus sign of $w_2$ disappears on squaring:
$$V=\sigma^2\left(\frac{w_1^2}{n_1}+\frac{w_2^2}{n_2}\right).$$
Let $d_i=|x_i-x_0|$ and $p=n_1/N$. From the weights, $|w_1|=d_2/|x_2-x_1|$ and $|w_2|=d_1/|x_2-x_1|$: each weight carries the distance of the *other* field. Define
$$S=|w_1|+|w_2|=\frac{d_1+d_2}{|x_2-x_1|},\qquad p^*=\frac{|w_1|}{S}=\frac{d_2}{d_1+d_2}.$$
Then $|w_1|=Sp^*$, $|w_2|=S(1-p^*)$, and
$$V=\frac{\sigma^2S^2}{N}\left[\frac{p^{*2}}{p}+\frac{(1-p^*)^2}{1-p}\right].$$
Over the common denominator $p(1-p)$ the numerator is
$$p^{*2}(1-p)+(1-p^*)^2p=p^{*2}-2pp^*+p=(p-p^*)^2+p(1-p),$$
which gives
$$V=\frac{\sigma^2S^2}{N}\left[1+\frac{(p-p^*)^2}{p(1-p)}\right].$$
The added term is never negative and vanishes only at $p=p^*$. The minimum is therefore unique, and there
$$\frac{n_1}{n_2}=\frac{p^*}{1-p^*}=\frac{d_2}{d_1}=\frac{1/d_1}{1/d_2},\qquad V_{\min}=\frac{\sigma^2}{N}\left(\frac{d_1+d_2}{x_2-x_1}\right)^2 .$$
Samples are allocated inversely to each test field's distance from the operating field.

Here $p^*=4.5/(3+4.5)=0.6$, so 30 structures go to 3.5 MV/cm and 20 to 5 MV/cm.

**Q.** That came out whole. What if $Np^*$ is not an integer?

**A.** $V$ is a sum of positive multiples of $1/p$ and $1/(1-p)$, both convex on $0<p<1$. It falls up to $p^*$ and rises after it, so the best whole number is one of the two neighbours of $Np^*$, provided each group keeps at least one sample. Compare $V$ at those two.

**Q.** And what did my 25/25 split cost?

**A.** Very little. At $p=\tfrac12$ we have $p^*-\tfrac12=(d_2-d_1)/[2(d_1+d_2)]$ and $p(1-p)=\tfrac14$, so
$$\frac{V(1/2)}{V_{\min}}=1+\left(\frac{d_2-d_1}{d_1+d_2}\right)^2=1+\left(\frac{1.5}{7.5}\right)^2=1.04 .$$
The ratio stays below 2 for any two positive distances. Your split costs 4% in variance, which 52 samples instead of 50 would recover. Reversing the rule, 20 low and 30 high, costs $0.2^2/(0.4\times0.6)$, or 17%.

For absolute values we need $\sigma$. Let the lifetimes be Weibull with shape $\beta=1.5$ at both fields. Then $\ln t=\ln t_{63}+s\ln u$, where $s=1/\beta$, $t_{63}$ is the characteristic life and $u$ is exponentially distributed with unit mean. The variance of $\ln u$ is $\pi^2/6$, so $\sigma=\pi/(\beta\sqrt6)=0.855$, whatever the value of $t_{63}$. A common shape is thus what makes the variances equal. The variances of $\hat m_0$ for the splits 30/20, 25/25 and 20/30 are 0.366, 0.380 and 0.426. Least-squares fits to 40,000 simulated sets of 50 Weibull lives gave 0.365, 0.378 and 0.428.

**Q.** If the split is worth 4%, what does matter?

**A.** Within this model, the lever arm $S$, which enters squared. Here $S=7.5/1.5=5$, so the standard error is $5\times0.855/\sqrt{50}=0.605$ in $\ln t$, a factor of 1.83 in life. With $N$ and the upper field held fixed, lowering the lower test field shortens $d_1$ and widens the gap, so $S=(d_1+d_2)/(d_2-d_1)$ falls. The price is time, because life grows exponentially as the field is reduced.

The limits are instructive. If $x_0$ is far away compared with the gap between the test fields, $d_2/d_1\to1$ and the best split tends to equal shares, while $S$ grows without bound. If $x_0$ approaches $x_1$, $p^*\to1$: nearly all samples go there, and the slope hardly matters. If $x_0$ lies between the test fields, $d_1+d_2=|x_2-x_1|$, so $S=1$ and $V_{\min}=\sigma^2/N$, the same as testing all samples at $x_0$ itself.

**Q.** I need the time at which 100 parts per million have failed, fitted by maximum likelihood, and not the mean log life. Does your rule survive?

**A.** Yes, for large samples run to failure with a common shape. Let $\mu_i=\ln t_{63}$ at field $i$ and $z=(y-\mu_i)/s$, so that $u=e^z$. The log density of $y$ is $z-e^z-\ln s$, and its derivatives are
$$\frac{\partial}{\partial\mu_i}:\ \frac{u-1}{s},\qquad \frac{\partial}{\partial s}:\ \frac{(u-1)\ln u-1}{s}.$$
The Fisher information is the mean of their products. The averages follow from $\langle u^k\ln^q u\rangle=\Gamma^{(q)}(k+1)$, the $q$-th derivative of the gamma function. With $\gamma_E$ Euler's constant, $\Gamma'(1)=-\gamma_E$, $\Gamma'(2)=1-\gamma_E$ and $\Gamma'(3)=3-2\gamma_E$. With $A=\Gamma''(1)=\gamma_E^2+\pi^2/6$, the recurrence $\Gamma''(k+1)=k\Gamma''(k)+2\Gamma'(k)$ gives $\Gamma''(2)=A-2\gamma_E$ and $\Gamma''(3)=2A-6\gamma_E+2$. In units of $1/s^2$ per sample,
$$I_{\mu\mu}=\langle(u-1)^2\rangle=1,$$
$$I_{\mu s}=\langle(u-1)^2\ln u\rangle=(3-2\gamma_E)-2(1-\gamma_E)-\gamma_E=1-\gamma_E,$$
$$I_{ss}=\langle(u-1)^2\ln^2u\rangle-2\langle(u-1)\ln u\rangle+1=(A-2\gamma_E+2)-2+1=\frac{\pi^2}{6}+(1-\gamma_E)^2 .$$
For small parameter changes, the information from $n_i$ samples forms the quadratic expression
$$\frac{n_i}{s^2}\left\{[\delta\mu_i+(1-\gamma_E)\delta s]^2+\frac{\pi^2}{6}\,\delta s^2\right\}.$$
The combinations $\lambda_i=\mu_i+(1-\gamma_E)s$ are therefore uncorrelated with $s$ and with each other. Their variances are $s^2/n_i$, and that of the fitted $s$ is $6s^2/(\pi^2N)$.

The log time at which a fraction $F$ has failed has $z_F=\ln[-\ln(1-F)]$. At $x_0$ it is
$$\sum_iw_i\mu_i+z_Fs=\sum_iw_i\lambda_i+(z_F-1+\gamma_E)s,$$
where $w_1+w_2=1$ was used. Its variance is
$$V_F=s^2\left[\frac{w_1^2}{n_1}+\frac{w_2^2}{n_2}+\frac{6(z_F-1+\gamma_E)^2}{\pi^2N}\right].$$
The last term depends on $N$ but not on the split, so the minimum stays at $p^*$ for every $F$.

**Q.** What are the numbers at 100 ppm?

**A.** The first two terms give $9/30+4/20=0.5$. With $z_F=-9.21$ the last gives 1.13. The standard error is $\sqrt{1.63}/1.5=0.85$ in $\ln t$, against 0.47 for $t_{63}$. At 100 ppm, uncertainty in the shape outweighs the field extrapolation, and no split reduces it at fixed $N$. These are large-sample values. With only 50 structures the fitted shape also tends to come out slightly too high, which makes the predicted 100 ppm life too long, by about 0.18 in $\ln t$ on average.

**Q.** You assumed equal variances. My line spacing varies from die to die.

**A.** Then apply the Cauchy–Schwarz inequality with separate $\sigma_i$:
$$\left(\sum_i\frac{w_i^2\sigma_i^2}{n_i}\right)\left(\sum_in_i\right)\ge\left(\sum_i|w_i|\sigma_i\right)^2 .$$
Equality requires $n_i\propto|w_i|\sigma_i$, that is $n_i\propto\sigma_i/d_i$.

Suppose each structure has its own spacing, with a relative standard deviation of 2%. At fixed voltage the field varies by about 2%. With an E-model slope of 4 cm/MV, this adds a log-life deviation of $4\times3.5\times0.02=0.28$ at the lower field and 0.40 at the upper. Combined in quadrature with 0.855, they give 0.90 and 0.94. The best lower share moves from 0.60 to 0.59, and keeping 0.60 raises the variance by about 0.06% relative to the new optimum. This needs an independent spacing for every structure, that is one structure per die. Structures on one die share their spacing error, which then averages out only over dies: with five structures per die, each die stressed at one field only, the standard error at 30/20 is 0.80 instead of 0.65.

**Q.** I also cannot wait for every sample.

**A.** That breaks the derivation, because a survivor carries different information from a failure. If $t_{63}$ is 100 s at 5 MV/cm, the E-model gives $100\,e^{4\times1.5}$ s, or 11.2 h, at 3.5 MV/cm. Stop after 8 h and an expected 45% of the lower-field group has failed. Large-sample theory then puts the best lower share at 0.66 for $t_{63}$ but 0.56 for the 100 ppm life, on opposite sides of 0.60. Keeping 0.60 costs 1.2% and 0.5% in variance, relative to the respective optima. The loss of data matters more for $t_{63}$: its standard error rises from 0.47 to 0.68. With about 14 expected lower-field failures, these large-sample figures are approximate.

If time on a single test socket is the scarce resource, the answer changes much more. Let a sample at field $i$ cost $c_i$, with $\sum c_in_i$ fixed. The same inequality, with $c_in_i$ in the second sum, gives $n_i\propto|w_i|/\sqrt{c_i}$ for equal variances. The mean lives differ by a factor of about 400, so $n_1/n_2\approx1.5/20$: some 13 upper-field samples for each lower-field one. That ratio is for the mean log life or $t_{63}$. For the 100 ppm life the shape term depends on $N$, which is no longer fixed, so cheap upper-field samples are worth more: the large-sample optimum rises to about 50 to 1, and keeping 13 to 1 costs about 19% in variance. The inverse-distance rule is for a fixed number of samples, as when all are stressed in parallel.

**Q.** My main doubt remains. Who says log life is linear in $E$?

**A.** Two test fields cannot say. Two means fit a straight line in any of the proposed coordinates, and distances must be measured in the one chosen. Hold the two test lives fixed and draw the line in each:

| Coordinate | Lower share $p^*$ | $S$ | Life relative to E-model |
|---|---|---|---|
| $E$ | 0.60 | 5.0 | 1 |
| $\sqrt E$ | 0.57 | 7.4 | $10^{3.1}$ |
| $\ln E$ | 0.54 | 11.9 | $10^{9.0}$ |
| $1/E$ | 0.51 | 41 | $10^{47}$ |

The split is forgiving. If $1/E$ were right and you used 0.60, the variance would exceed that law's minimum by $(0.088)^2/0.24$, about 3%. The predicted life is not forgiving: even $\sqrt E$ moves it by three decades, against a standard error of a factor of 1.83. The last entry is no credible lifetime; it shows how far the law is being stretched. The optimal split reduces random error and does nothing about a wrong law. Checking for curvature needs at least a third field, preferably a low one.

**Q.** How close is this example to a real interconnect?

**A.** The spacing, voltage, slope and shape are round values in the rough range for porous SiCOH between copper lines. The E-model then gives a $t_{63}$ of about 200 years at 0.5 MV/cm and the test temperature of 398 K. The 100 ppm life is shorter by the factor $(10^{-4})^{1/1.5}$, which leaves about 0.4 years. That applies to the area of the test structure; if breakdown follows the weakest link, a product with more line length would fail sooner. The assumption most in doubt is linearity in $E$ down to the operating field, which could move these lives by three decades or more. The upper test field is also not far from rapid breakdown: in the model, $t_{63}$ falls to 1 s at 6.2 MV/cm.

Temperature matters less, but it shows the weights at work. Take an Arrhenius activation energy of 0.7 eV, assumed independent of field. Use at 378 K instead of 398 K lengthens life by a factor of 2.9; a shift common to both tests passes through unchanged, because $w_1+w_2=1$. The field-independent barrier is a simplification. In the thermochemical form of the E-model the slope is an effective dipole moment divided by $kT$, so 4 cm/MV at 398 K means the barrier falls by 0.14 eV per MV/cm. If 0.7 eV is its value at one of the test fields, it is 1.1 to 1.3 eV at 0.5 MV/cm, the factor becomes 5.5 to 7.6, and a common temperature error shifts the two tests by different amounts. If the lower-field test alone runs 2 K too hot, its log life drops by 0.10, and the prediction drops by $3\times0.102\approx0.31$. That is half the standard error of the mean log life, and a larger effect than moving from 25/25 to 30/20. The numerical output below lists the values behind these comparisons.

**Q.** Then I shall use 30 and 20, and worry about the field law.

**A.** For 50 samples run in parallel to failure, with equal log-life variances and the E-model as the working law, that is the right split. The worry is in the right place too.

## Calculated quantities

```
line spacing: 20 nm
operating voltage: 1 V
operating field: 0.5 MV/cm
test fields: 3.5, 5.0 MV/cm
E-model slope: 4 cm/MV
Weibull shape: 1.5
log-life standard deviation: 0.855
t63 at upper test field: 100 s
t63 at lower test field: 11.21 h
t63 at operating field: 208.1 years
geometric-mean life at operating field: 141.6 years
distances to operating field: 3.00, 4.50 MV/cm
weights w1, w2: 3.0000, -2.0000
optimal share at lower field: 0.6
best split of 50 samples: 30 lower, 20 upper
split 30/20: variance 0.3655, simulated 0.3651, ratio to best 1.0000
split 25/25: variance 0.3802, simulated 0.3783, ratio to best 1.0400
split 20/30: variance 0.4265, simulated 0.4275, ratio to best 1.1667
standard error of mean log life, best split: 0.6046
one-sigma life factor: 1.831
max-likelihood standard error of ln t63: 0.4724
max-likelihood standard error of ln t(100 ppm): 0.8507
t(100 ppm) at operating field: 0.4483 years
law E: lower share 0.6000, lever S 5.000, log10 life shift 0.00
law sqrt(E): lower share 0.5678, lever S 7.372, log10 life shift 3.09
law ln(E): lower share 0.5420, lever S 11.911, log10 life shift 9.00
law 1/E: lower share 0.5122, lever S 41.000, log10 life shift 46.90
relative spacing standard deviation: 2 %
log-life deviations with spacing spread: 0.8999, 0.9442
optimal lower share with spacing spread: 0.5884
variance ratio if 1/d rule kept: 1.00056
test stop time: 8 h
fraction failed at lower field by stop: 0.4529
stopped test, t63: best lower share 0.6598, 1/d-rule variance ratio 1.0124, its std error 0.6757
stopped test, 100 ppm: best lower share 0.5555, 1/d-rule variance ratio 1.0049, its std error 0.8700
activation energy: 0.7 eV
test and use temperatures: 398.15, 378.15 K
life factor from test to use temperature: 2.942
temperature mismatch of lower-field test: 2 K
log-life shift at lower test field: -0.102
resulting log-life shift at operating field: -0.3059
field where E-model t63 is 1 s: 6.151 MV/cm
```
